# Dipole diabatization of LiF: the Mulliken-Hush coupling and the ionic-covalent crossing

## Question

I have a two-state calculation on LiF: state-averaged CASSCF for the two lowest $^1\Sigma^+$ states, with two active electrons in two active $\sigma$ orbitals. At each distance $R$ I get the energies $E_1<E_2$, the dipole moments $\mu_{11}$ and $\mu_{22}$ and the transition dipole $\mu_{12}$. Near the equilibrium distance the lower state is ionic, and far out it is covalent.

I want an ionic curve, a covalent curve and the coupling between them. I was told to "diagonalize the dipole matrix" and use the generalized Mulliken-Hush formula. Three things stop me.

1. Why should the eigenvectors of the dipole matrix be the ionic and covalent states, and how does a coupling energy come out of dipole moments?
2. The crossing is supposed to lie where the Coulomb attraction pays for the electron transfer, at $1/(\mathrm{IP}-\mathrm{EA})$ in atomic units. With the measured difference, very roughly 2 eV, I get about 14 bohr. My two curves come closest somewhere near 8 bohr. Is the estimate wrong, or is my calculation?
3. Is the point of closest approach the crossing of the diabatic curves, and is it a conical intersection?

## Answer

The estimate and the calculation can both be right on their own terms, because they refer to different electron affinities. To see this, we first need the diabatic states.

### The dipole matrix

Let the $z$ axis run from F to Li, with the F nucleus at the origin. I use atomic units in the derivations, so that the dipole operator is $\hat\mu=\sum_A Z_A z_A-\sum_i z_i$. An ideal pair Li$^+$F$^-$ then has dipole $+R$. The wave functions are real, and for two $\Sigma^+$ states the $x$ and $y$ components vanish by symmetry.

Ten of the twelve electrons fill five orbitals. The other two occupy the active orbitals $\phi_p$, and a singlet has a symmetric spatial function

$$\Psi_K(1,2)=\sum_{pq}C^K_{pq}\,\phi_p(1)\phi_q(2),\qquad C^K_{pq}=C^K_{qp}.$$

The matrix element of $z_1$ is $\sum C^K_{pq}z_{pr}C^L_{rq}=\mathrm{tr}(C_K z C_L)$, where the symmetry of $C_K$ has been used. Electron 2 gives the same, so

$$\mu_{KL}=\delta_{KL}\,\mu_{\rm core}-2\,\mathrm{tr}(C_K z C_L),\qquad \mu_{\rm core}=3R-2\sum_{c}z_{cc}.$$

Here $3R$ comes from the Li nucleus, and $c$ runs over the doubly occupied orbitals. Moving the origin by $d$ changes the nuclear part by $-12d\,\delta_{KL}$ and the electronic part by $+12d\,\delta_{KL}$. The matrix is therefore independent of the origin. For an ion the diagonal elements would shift, but by equal amounts, and their difference would survive.

### Why its eigenvectors are ionic and covalent

Rotate the two active orbitals until $z$ is diagonal between them. Call the results $f$, near F, and $l$, near Li, with $z_{fl}=0$. There are three singlet configurations:

- $ff$, the ionic one, with dipole $\mu_{\rm core}-2z_{ff}$;
- $(fl+lf)/\sqrt2$, the covalent one, with dipole $\mu_{\rm core}-z_{ff}-z_{ll}$;
- $ll$, which is Li$^-$F$^+$, with dipole $\mu_{\rm core}-2z_{ll}$.

Since $z$ does not connect $f$ with $l$, the dipole operator does not connect these configurations. They are its eigenvectors in the three-dimensional singlet space. For idealized atoms $z_{ff}=0$, $z_{ll}=R$ and $\mu_{\rm core}=3R-2R=R$, so the three dipoles are $R$, $0$ and $-R$.

You have the two lowest states, not all three. If they contain little of the high-lying $ll$ configuration, they span nearly the same plane as the first two configurations, and diagonalizing $\mu$ in that plane recovers them. This is the physical condition behind the method. It can be checked, as is done below.

### The coupling

Define two orthonormal combinations of the adiabatic states,

$$|a\rangle=\cos\theta\,|1\rangle+\sin\theta\,|2\rangle,\qquad |b\rangle=-\sin\theta\,|1\rangle+\cos\theta\,|2\rangle .$$

Their transition dipole is

$$\mu_{ab}=-\sin\theta\cos\theta\,(\mu_{11}-\mu_{22})+(\cos^2\theta-\sin^2\theta)\,\mu_{12}
=\mu_{12}\cos2\theta-\tfrac12(\mu_{11}-\mu_{22})\sin2\theta .$$

Setting it to zero gives $\tan2\theta=2\mu_{12}/(\mu_{11}-\mu_{22})$. The tangent leaves a choice of quadrant, which I fix by

$$\cos2\theta=\frac{\mu_{11}-\mu_{22}}{\Delta\mu_d},\qquad \sin2\theta=\frac{2\mu_{12}}{\Delta\mu_d},\qquad
\Delta\mu_d=\sqrt{(\mu_{11}-\mu_{22})^2+4\mu_{12}^2}.$$

With this choice

$$\mu_{aa}-\mu_{bb}=(\mu_{11}-\mu_{22})\cos2\theta+2\mu_{12}\sin2\theta=\frac{(\mu_{11}-\mu_{22})^2+4\mu_{12}^2}{\Delta\mu_d}=\Delta\mu_d>0,$$

so $a$ has the larger dipole and is the ionic state, while $b$ is the covalent one.

The energy comes in now. The Hamiltonian is diagonal in the adiabatic states, so the same rotation gives

$$H_{ab}=-\sin\theta\cos\theta\,E_1+\sin\theta\cos\theta\,E_2=\tfrac12(E_2-E_1)\sin2\theta ,$$

$$H_{aa}-H_{bb}=(\cos^2\theta-\sin^2\theta)(E_1-E_2)=-(E_2-E_1)\cos2\theta .$$

Inserting the angle,

$$\boxed{|H_{ab}|=\frac{|\mu_{12}|\,(E_2-E_1)}{\sqrt{(\mu_{11}-\mu_{22})^2+4\mu_{12}^2}}}\qquad
D\equiv H_{aa}-H_{bb}=-\frac{(E_2-E_1)(\mu_{11}-\mu_{22})}{\Delta\mu_d}.$$

The first expression is the generalized Mulliken-Hush coupling. The dipoles supply the mixing angle, and the adiabatic gap supplies the energy scale. The sign of $H_{ab}$ follows that of $\mu_{12}$, which flips when one wave function is multiplied by $-1$, so I quote the magnitude.

Squaring and adding the two results for $H_{ab}$ and $D$ gives

$$E_2-E_1=\sqrt{D^2+4H_{ab}^2}.$$

Far from the crossing, where $|D|\gg2|H_{ab}|$, the gap is nearly $|D|$ and the coupling formula becomes $|\mu_{12}|\approx|H_{ab}|\,\Delta\mu_d/|D|$. A weak coupling can thus still give a visible transition dipole, because it is multiplied by a large charge separation.

Two limits of validity follow from the construction. If $\Delta\mu_d=0$, the dipole matrix is a multiple of the unit matrix and selects no states. If a third state mixes strongly with these two, the plane they span is no longer that of the two configurations. Also, the condition $\mu_{ab}=0$ fixes an angle; it does not require the derivative coupling $\langle a|\partial_R b\rangle$ to vanish. These states are therefore approximately diabatic, not strictly so.

### Where the diabatic curves cross

At large $R$, neglect polarization, overlap and exchange. Then

$$H_{bb}\approx E(\mathrm{Li})+E(\mathrm F),\qquad H_{aa}\approx E(\mathrm{Li}^+)+E(\mathrm F^-)-\frac1R .$$

With $\mathrm{IP}=E(\mathrm{Li}^+)-E(\mathrm{Li})$ and $\mathrm{EA}=E(\mathrm F)-E(\mathrm F^-)$, the difference is

$$D(R)\approx \mathrm{IP}-\mathrm{EA}-\frac1R ,\qquad\text{so}\qquad R_x\approx\frac{1}{\mathrm{IP}-\mathrm{EA}}=\frac{27.2114\ \text{eV bohr}}{\mathrm{IP}-\mathrm{EA}} .$$

This requires $\mathrm{IP}>\mathrm{EA}$. Otherwise the ionic curve in this model lies below the covalent one at every distance. Differentiating $R_x$ shows that a small error $\delta$ in $\mathrm{IP}-\mathrm{EA}$ changes it by about $-R_x\,\delta/(\mathrm{IP}-\mathrm{EA})$. A small denominator makes the estimate sensitive.

The IP and EA must belong to the level of theory whose crossing you want. Your calculation has its own effective electron affinity, and it need not resemble the measured one.

### Numbers for LiF

I used equal-weight two-state CASSCF(2,2), with the aug-cc-pVDZ basis on F and cc-pVDZ on Li. Distances are in bohr, energies in eV and dipoles in $e\,$bohr.

| $R$ | $E_2-E_1$ | $\mu_{11}$ | $\mu_{22}$ | $\lvert H_{ab}\rvert$ | $D$ |
|---|---|---|---|---|---|
| 5 | 2.602 | 4.281 | −0.521 | 0.750 | −2.126 |
| 6 | 1.638 | 4.620 | 0.626 | 0.648 | −1.001 |
| 7 | 0.995 | 4.136 | 2.463 | 0.484 | −0.229 |
| 8 | 0.730 | 2.173 | 5.624 | 0.331 | 0.311 |
| 10 | 1.059 | 0.134 | 9.808 | 0.134 | 1.024 |
| 14 | 1.815 | 0.000 | 13.984 | 0.017 | 1.814 |

Take $R=7$ bohr, where $|\mu_{12}|=3.537$. The dipole difference is $4.136-2.463=1.673$, so

$$\Delta\mu_d=\sqrt{1.673^2+(2\times3.537)^2}=7.269,$$

$$|H_{ab}|=\frac{3.537\times0.995}{7.269}=0.484\ \text{eV},\qquad D=-\frac{0.995\times1.673}{7.269}=-0.229\ \text{eV}.$$

The ionic diabat is still the lower one here. By 8 bohr the sign of $D$ has changed. The root lies at

$$R_c=7.385\ \text{bohr}=3.908\ \text{Å}.$$

Since $D=0$ there and the gap is not zero, the formula for $D$ requires $\mu_{11}=\mu_{22}$; both are 3.538. The adiabatic states are equal mixtures, and the gap is $2|H_{ab}|$:

$$|H_{ab}|=\tfrac12\times0.8428=0.421\ \text{eV}=15.5\ \text{millihartree}.$$

These digits belong to this basis. With aug-cc-pVTZ on F and cc-pVTZ on Li, $D$ at 7.385 bohr is $+0.05$ eV, which moves the crossing inward to about 7.30 bohr, while $|H_{ab}|$ at 7.385 bohr changes only from 0.421 to 0.420 eV.

The diabatic dipoles follow from their sum and difference. A rotation preserves the trace, so the sum is $2\times3.538=7.076$. The difference is $\Delta\mu_d=7.582$. Hence

$$\mu_{aa}=\tfrac12(7.076+7.582)=7.33,\qquad \mu_{bb}=\tfrac12(7.076-7.582)=-0.25 .$$

The first is close to the value 7.385 of two point charges at this distance, and the second is small on that scale. That is what "ionic" and "covalent" should mean.

A sharper check avoids the dipole matrix of the two states. The direct Hamiltonian element between the localized configurations $ff$ and $(fl+lf)/\sqrt2$ is also 0.4214 eV at the crossing, and the ionic diabat has weight 1.00000 on $ff$. The admixture of the third configuration is therefore harmless at the crossing. At the six tabulated distances the numerical check at the end tests the same two quantities more loosely: the configuration coupling must lie within 10% of the dipole-based one, and the weight on $ff$ must exceed 0.95.

### Why the minimum gap is not the crossing

Differentiate $(E_2-E_1)^2=D^2+4H_{ab}^2$ with respect to $R$:

$$(E_2-E_1)\frac{d(E_2-E_1)}{dR}=D\frac{dD}{dR}+4H_{ab}\frac{dH_{ab}}{dR}.$$

At the crossing $D=0$ and $E_2-E_1=2|H_{ab}|$. Dividing by the gap leaves

$$\left.\frac{d(E_2-E_1)}{dR}\right|_{R_c}=2\,\frac{d|H_{ab}|}{dR}.$$

The coupling falls with distance, so the gap is still shrinking at the crossing. Finite differences give $-0.317$ eV/bohr for each side of this equation. The minimum must lie farther out, where the growth of $D^2$ balances the decay of $4H_{ab}^2$. The table agrees: the gap is 0.843 eV at 7.385 bohr, 0.730 eV at 8 bohr and 1.059 eV at 10 bohr. To locate the diabatic crossing, look for $\mu_{11}=\mu_{22}$, not for the smallest gap.

### Comparing with IP minus EA

Self-consistent-field energies of the separate atoms and ions, in the same basis, give $\mathrm{IP}(\mathrm{Li})=5.342$ eV and $\mathrm{EA}(\mathrm F)=1.394$ eV. Therefore

$$R_x=\frac{27.2114}{5.342-1.394}=\frac{27.2114}{3.948}=6.89\ \text{bohr}=3.65\ \text{Å}.$$

This is 7% shorter than the CASSCF crossing. In the triple-zeta basis the electron affinity drops to 1.326 eV and the estimate to 6.78 bohr, again about 7% short of the crossing in that basis. The estimate puts the crossing in the right region for this level of theory, and the remaining difference can be partly traced.

Add the Coulomb term back to the computed $D$, so that $A(R)=D(R)+27.2114/R$. In the simple model $A$ would equal 3.948 eV at all distances. The calculation gives

$$A(14)=1.814+1.944=3.758\ \text{eV},\qquad A(R_c)=0+\frac{27.2114}{7.385}=3.685\ \text{eV}.$$

So 0.19 eV of the total 0.26 eV discrepancy is already present at 14 bohr. Failure of the Coulomb law is not the reason. The ionic Hartree-Fock energy at 14 bohr differs from that of two ions with a $-1/R$ attraction by only $-0.0025$ eV. Between 10 and 14 bohr, $D$ rises by 0.790 eV, compared with 0.778 eV from the Coulomb term alone.

The likely reason is state averaging. For fixed orbitals the trace is invariant, $E_1+E_2=H_{aa}+H_{bb}$, so equal weights optimize the orbitals for the mean of the two diabatic energies. One set of orbitals must serve both F and F$^-$, and neither energy reaches its separately optimized value. If each configuration had its own orbitals at large $R$, their energies would be the atomic self-consistent-field energies plus the Coulomb term and small corrections. The shift of $-0.19$ eV then means that the compromise raises the covalent energy by 0.19 eV more than the ionic one. This is an inference by elimination, not a separate calculation. The further 0.07 eV between 14 bohr and the crossing contains polarization, overlap and the response of the shared orbitals, which I have not separated.

Now compare with your 14 bohr. Frozen-core CCSD(T) in the same basis raises the electron affinity of F from 1.394 to 3.226 eV. The IP of Li needs no matching correction in the frozen-core approximation, because a single valence electron has no valence partner to correlate with. Then

$$R_x=\frac{27.2114}{2.115}=12.9\ \text{bohr}=6.8\ \text{Å}.$$

Electron correlation, which favours F$^-$ over F, is largely absent from CASSCF(2,2). Its absence makes the ionic asymptote too high, so the ionic curve needs more Coulomb attraction to reach the covalent one, and the crossing moves inward. This accounts for most of the gap between your two numbers.

The longer estimate is also the more delicate one, and it is not converged with the basis: with aug-cc-pVTZ on F the CCSD(T) affinity is 3.312 eV and the estimate becomes 13.4 bohr, closer to your 14. Raising EA by another 0.1 eV moves it from 12.86 to 13.50 bohr. The linear formula predicts a change of $12.86\times0.1/2.115=0.61$ bohr, close to the actual 0.64.

The coupling changes even more. At 12.9 bohr the CASSCF states give $|H_{ab}|=0.032$ eV, compared with 0.421 eV at the CASSCF crossing. If the curves did cross there with that coupling, the gap would be about 0.06 eV instead of 0.84 eV. Treat this as an indication only: the coupling comes from state-averaged orbitals, and no correlated two-state calculation of the molecule was made.

### Is it a conical intersection?

No. For two real states $E_2-E_1=\sqrt{D^2+4H_{ab}^2}$, so a degeneracy needs both $D=0$ and $H_{ab}=0$. A diatomic molecule has one internal coordinate. Varying $R$ can satisfy the first condition, but the second would then have to hold by accident. Here $|H_{ab}|=0.42$ eV at the point where $D=0$, and the crossing is avoided. If the two states had different symmetry, such as $\Sigma^+$ and $\Pi$, $H_{ab}$ would vanish at every $R$ and the curves could cross.

With two or more internal coordinates, both conditions can be met together. Near such a point, let $\mathbf q$ be the displacement and expand $D\approx\mathbf g\cdot\mathbf q$ and $2H_{ab}\approx\mathbf h\cdot\mathbf q$. The gap becomes

$$E_2-E_1\approx\sqrt{(\mathbf g\cdot\mathbf q)^2+(\mathbf h\cdot\mathbf q)^2}.$$

If $\mathbf g$ and $\mathbf h$ are linearly independent, the gap grows linearly in every direction of the plane they span. That is the double cone that gives the intersection its name. LiF has only the coordinate $R$, so there is no such plane, and along $R$ the coupling $H_{ab}$ does not vanish where $D$ does.

## Computed results

```
LiF, CASSCF(2,2), two singlets with equal weights
basis: F aug-cc-pvdz ; Li cc-pvdz
Columns: R/bohr, E2-E1/eV, mu11, mu22, |mu12| (e bohr),
         |H_ab|/eV, H_ion-H_cov/eV
  5.0   2.602   4.281  -0.521   1.693   0.7498   -2.126
  6.0   1.638   4.620   0.626   2.586   0.6480   -1.001
  7.0   0.995   4.136   2.463   3.537   0.4843   -0.229
  8.0   0.730   2.173   5.624   3.671   0.3305    0.311
 10.0   1.059   0.134   9.808   1.268   0.1343    1.024
 14.0   1.815  -0.000  13.984   0.134   0.0174    1.814
Diabatic crossing
distance: 7.385 bohr = 3.908 angstrom
adiabatic gap: 0.8428 eV
mu11: 3.538 e bohr
mu22: 3.538 e bohr
|mu12|: 3.7911 e bohr
diabatic dipole difference: 7.5822 e bohr
|H_ab|, dipole diabats: 0.4214 eV = 15.487 millihartree
|H_ab|, localized configurations: 0.4214 eV
F-pair weight in ionic diabat: 1.00000
slope of gap: -0.3167 eV/bohr
twice slope of |H_ab|: -0.3167 eV/bohr
Coulomb-law checks
RHF ionic energy - ions + 1/R at 10 bohr: -0.0124 eV
RHF ionic energy - ions + 1/R at 14 bohr: -0.0025 eV
rise of H_ion-H_cov, 10 to 14 bohr: 0.7901 eV
pure Coulomb rise, 10 to 14 bohr: 0.7775 eV
Atomic estimate
Coulomb constant e^2/(4 pi eps0): 27.2114 eV bohr
IP(Li), SCF: 5.342 eV
EA(F), SCF: 1.394 eV
IP-EA, SCF: 3.948 eV
crossing estimate, SCF: 6.892 bohr = 3.647 angstrom
SCF estimate / CASSCF crossing: 0.933
EA(F), frozen-core CCSD(T): 3.226 eV
IP-EA with CCSD(T) EA: 2.115 eV
crossing estimate, CCSD(T) EA: 12.864 bohr = 6.807 angstrom
same estimate with EA larger by 0.1 eV: 13.502 bohr
CASSCF |H_ab| at CCSD(T)-EA estimate: 0.03184 eV
```
